# Width of a surface structure transition in chemical potential: a program that tests the result

```python
"""
Result under test: independent surface cells, each in structure A or B, where
B holds n more exchanged atoms than A, pass from 10 to 90 percent B over a
chemical-potential interval 2 ln(9) k T / n at fixed temperature T.
Symbols: mu_al, mu_n = chemical potentials of Al (from bulk Al) and N (from
half N2); dF = F_B - F_A, cell free-energy difference; dn_al, dn_n = atoms in
B minus atoms in A; w = energy gained per neighbouring pair of B cells;
H = formation energy of AlN (positive), so that mu_al + mu_n = -H in
equilibrium with the solid. Energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp

K = const.k / const.e
TORR = const.atm / 760.0

# All states of a periodic 4 x 4 triangular lattice of cells, grouped by
# the number of B cells and the number of neighbouring B-B pairs.
SIDE = 4
CELLS = SIDE * SIDE
Z_NEIGH = 6
states = np.arange(2**CELLS)
occ = ((states[:, None] >> np.arange(CELLS)) & 1).reshape(-1, SIDE, SIDE)
number_b = occ.sum(axis=(1, 2))
pairs_b = np.zeros(len(states), dtype=int)
for shift in ((1, 0), (0, 1), (1, -1)):
    pairs_b += (occ * np.roll(occ, shift, axis=(1, 2))).sum(axis=(1, 2))
groups, multiplicity = np.unique(
    np.column_stack((number_b, pairs_b)), axis=0, return_counts=True)
NB, PB = groups[:, 0], groups[:, 1]
LOG_MULT = np.log(multiplicity)


def coverage(mu_al, T, dn_al, dn_n, dF, mu_n, w=0.0, weight_a=1.0,
             weight_b=1.0):
    """Mean B fraction from the explicit grand-canonical sum over states."""
    gain = dn_al * mu_al + dn_n * mu_n(mu_al) - dF
    logs = (LOG_MULT + (NB * gain + w * PB) / (K * T)
            + NB * np.log(weight_b) + (CELLS - NB) * np.log(weight_a))
    return float(np.sum(NB * np.exp(logs - logsumexp(logs))) / CELLS)


def crossings(fraction_of_mu):
    """Chemical potentials at which the B fraction is 0.1, 0.5 and 0.9."""
    return [brentq(lambda m: fraction_of_mu(m) - level, -5.0, 5.0,
                   xtol=1e-13) for level in (0.1, 0.5, 0.9)]


def width(points):
    return points[2] - points[0]


# General law: several atom numbers and temperatures, one exchanged species
for n_test in (1, 2, 3):
    for T_test in (300.0, 1100.0):
        pts = crossings(lambda m: coverage(m, T_test, n_test, 0, -0.7,
                                           lambda x: 0.0))
        assert abs(width(pts) - 2 * np.log(9) * K * T_test / n_test) < 1e-9
        assert abs(pts[1] + 0.7 / n_test) < 1e-9

# Worked example: N adatom (A) replaced by Al adatom (B) on AlN
T = 1100.0
H = 3.0
dF = 2.6
p_sat = 1.0e-6          # Torr, rough saturated Al pressure at T
kT = K * T
dn_al, dn_n = 1, -1
n_eff = dn_al - dn_n


def mu_n_solid(mu_al):
    return -H - mu_al


def cell_window(mu_n=mu_n_solid, **options):
    return crossings(lambda m: coverage(m, T, dn_al, dn_n, dF, mu_n,
                                        **options))


base = cell_window()
law_width = 2 * np.log(9) * kT / n_eff
assert abs(width(base) - law_width) < 1e-9
assert abs(base[1] - (dF - H) / n_eff) < 1e-9
assert -H < base[0] and base[2] < 0.0

# Al vapour: chemical potential as the free-energy cost of one more atom
mass_al = 26.98 * const.atomic_mass


def gas_mu(p_torr):
    atoms = 1.0e6
    volume = atoms * const.k * T / (p_torr * TORR)
    wavelength = const.h / np.sqrt(2 * np.pi * mass_al * const.k * T)

    def free_energy(count):
        return -kT * (count * np.log(volume / wavelength**3)
                      - gammaln(count + 1))
    return free_energy(atoms + 1) - free_energy(atoms)


mu_sat = gas_mu(p_sat)
pressures = [np.exp(brentq(lambda lp: gas_mu(np.exp(lp)) - mu_sat - m,
                           np.log(1e-14), np.log(1e-2))) for m in base]
p_ratio = pressures[2] / pressures[0]
assert abs(p_ratio / 81 ** (1 / n_eff) - 1) < 1e-5

# Nitrogen potential held fixed instead of tied to the solid
mu_n_mid = mu_n_solid(base[1])
fixed_n = cell_window(mu_n=lambda m: mu_n_mid)
assert abs(width(fixed_n) - 2 * np.log(9) * kT) < 1e-9
assert fixed_n[2] > 0.0   # 90 percent point lies past the droplet limit

# Degeneracy shifts the midpoint but not the width
g_b = 3
degenerate = cell_window(weight_b=g_b)
deg_shift = degenerate[1] - base[1]
assert abs(width(degenerate) - law_width) < 1e-9
assert abs(deg_shift + kT * np.log(g_b) / n_eff) < 1e-9

# Adatom vibrations: three modes each, partition functions by level sums.
# The thermal terms of bulk Al and AlN are left out. They are estimated to
# raise the midpoint by about 0.3 eV, which makes the net shift upward.
quantum_a, quantum_b = 0.060, 0.030


def mode_sum(quantum):
    return np.exp(-quantum * (np.arange(2000) + 0.5) / kT).sum()


vibrating = cell_window(weight_a=mode_sum(quantum_a)**3,
                        weight_b=mode_sum(quantum_b)**3)
vib_shift = vibrating[1] - base[1]
vib_formula = 3 * kT / n_eff * np.log(np.sinh(quantum_b / (2 * kT))
                                      / np.sinh(quantum_a / (2 * kT)))
assert abs(vib_shift - vib_formula) < 1e-9
assert abs(width(vibrating) - law_width) < 1e-9

# Interactions: exact enumeration against the mean-field width


def mean_field_width(w):
    return (2 * np.log(9) * kT - 0.8 * Z_NEIGH * w) / n_eff


w_small, w_pair = 0.001, 0.010
narrowing = law_width - width(cell_window(w=w_small))
first_order = law_width - mean_field_width(w_small)
assert abs(narrowing / first_order - 1) < 0.005   # second order in w remains
width_attr = width(cell_window(w=w_pair))
width_rep = width(cell_window(w=-w_pair))
assert width_attr < law_width < width_rep
for exact, w in ((width_attr, w_pair), (width_rep, -w_pair)):
    change = mean_field_width(w) - law_width
    assert abs((exact - law_width) / change - 1) < 0.03

# Third structure: bare cell, a given energy above the crossing
bare_gap = 0.30
F_bare = bare_gap - mu_n_mid


def al_fraction_three(mu_al):
    grand = np.array([0.0, F_bare + mu_n_solid(mu_al),
                      dF - dn_al * mu_al - dn_n * mu_n_solid(mu_al)])
    logs = -grand / kT
    return float(np.exp(logs[2] - logsumexp(logs)))


three = crossings(al_fraction_three)
t = np.exp(-bare_gap / kT)
y90 = (9 * t + np.sqrt(81 * t**2 + 36)) / 2
y10 = (t + np.sqrt(t**2 + 36)) / 18
assert abs(width(three) - kT * np.log(y90 / y10)) < 1e-9
bare_mid = np.exp(-bare_gap / kT) / (2 + np.exp(-bare_gap / kT))

# Supersaturation: mu_al + mu_n exceeds the solid's value by a constant
supersat = 0.10
growing = cell_window(mu_n=lambda m: mu_n_solid(m) + supersat)
super_shift = growing[1] - base[1]
assert abs(super_shift - supersat / n_eff) < 1e-9
assert abs(width(growing) - law_width) < 1e-9

# Temperature error at fixed Al pressure, through the saturated pressure
L_vap, dT = 3.2, 10.0
log_rise = quad(lambda temp: L_vap / (K * temp**2), T, T + dT)[0]
mu_hot = K * (T + dT) * (np.log(pressures[1] / p_sat) - log_rise)
temp_shift = mu_hot - base[1]
assert abs(temp_shift - (base[1] - L_vap) * dT / T) < 1e-6

# Arrival of Al atoms on one (2 x 2) cell at the midpoint pressure
a_nm = 0.311
cell_area = 4 * np.sqrt(3) / 2 * a_nm**2
flux = pressures[1] * TORR / np.sqrt(2 * np.pi * mass_al * const.k * T)
arrival_time = 1 / (flux * cell_area * 1e-18)

print(f"Temperature (rough): {T:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"ln 9: {np.log(9):.4f}; 2 ln 9: {2*np.log(9):.4f}")
print(f"AlN formation energy H (rough): {H:.1f} eV")
print(f"Cell free-energy difference dF (chosen): {dF:.1f} eV")
print(f"Effective atom number n: {n_eff}")
for n_show in (1, 2, 3):
    print(f"Width by the law for n = {n_show}: "
          f"{2*np.log(9)*kT/n_show:.4f} eV")
print(f"Width from enumeration, example: {width(base):.4f} eV")
print(f"mu_Al at 10 percent: {base[0]:.4f} eV")
print(f"mu_Al at 50 percent: {base[1]:.4f} eV")
print(f"mu_Al at 90 percent: {base[2]:.4f} eV")
print(f"mu_N at midpoint: {mu_n_mid:.4f} eV")
print(f"Saturated Al pressure (rough): {p_sat:.1e} Torr")
for level, p in zip((10, 50, 90), pressures):
    print(f"Al pressure at {level} percent: {p:.2e} Torr")
print(f"Pressure ratio 90/10 percent: {p_ratio:.3f}")
print("--- Sizes of neglected effects ---")
print(f"Fixed mu_N: width {width(fixed_n):.4f} eV")
print(f"Fixed mu_N: mu_Al at 90 percent {fixed_n[2]:+.4f} eV")
print(f"Degeneracy g_B/g_A = {g_b}: midpoint shift {deg_shift:+.4f} eV")
print(f"Vibration quanta N, Al adatom (rough): "
      f"{1000*quantum_a:.0f}, {1000*quantum_b:.0f} meV")
print(f"Adatom modes only, no bulk terms: midpoint shift {vib_shift:+.4f} eV")
print(f"Pair energy size w (chosen): {1000*w_pair:.0f} meV")
print(f"Attraction: exact 16-cell width {width_attr:.4f} eV")
print(f"Attraction: mean-field width {mean_field_width(w_pair):.4f} eV")
print(f"Repulsion: exact 16-cell width {width_rep:.4f} eV")
print(f"Repulsion: mean-field width {mean_field_width(-w_pair):.4f} eV")
print(f"Bare cell above crossing (chosen): {bare_gap:.2f} eV")
print(f"Bare-cell fraction at the crossing: {100*bare_mid:.2f} percent")
print(f"Three structures: Al-adatom width {width(three):.4f} eV")
print(f"Supersaturation (chosen): {supersat:.2f} eV")
print(f"Supersaturation: midpoint shift {super_shift:+.4f} eV")
print(f"Al heat of vaporization (rough): {L_vap:.1f} eV")
print(f"Temperature error (chosen): {dT:.0f} K")
print(f"Temperature error: mu_Al shift {temp_shift:+.4f} eV")
print(f"Its size over the width: {100*abs(temp_shift)/law_width:.1f} percent")
print(f"Lattice constant a (rough): {a_nm:.3f} nm")
print(f"Area of a (2 x 2) cell: {cell_area:.3f} nm^2")
print(f"Time between Al arrivals per cell: {arrival_time:.1f} s")
print("ALL CHECKS PASSED")
```

Printed output:

```
Temperature (rough): 1100 K
Thermal energy kT: 0.09479 eV
ln 9: 2.1972; 2 ln 9: 4.3944
AlN formation energy H (rough): 3.0 eV
Cell free-energy difference dF (chosen): 2.6 eV
Effective atom number n: 2
Width by the law for n = 1: 0.4166 eV
Width by the law for n = 2: 0.2083 eV
Width by the law for n = 3: 0.1389 eV
Width from enumeration, example: 0.2083 eV
mu_Al at 10 percent: -0.3041 eV
mu_Al at 50 percent: -0.2000 eV
mu_Al at 90 percent: -0.0959 eV
mu_N at midpoint: -2.8000 eV
Saturated Al pressure (rough): 1.0e-06 Torr
Al pressure at 10 percent: 4.04e-08 Torr
Al pressure at 50 percent: 1.21e-07 Torr
Al pressure at 90 percent: 3.64e-07 Torr
Pressure ratio 90/10 percent: 9.000
--- Sizes of neglected effects ---
Fixed mu_N: width 0.4166 eV
Fixed mu_N: mu_Al at 90 percent +0.0083 eV
Degeneracy g_B/g_A = 3: midpoint shift -0.0521 eV
Vibration quanta N, Al adatom (rough): 60, 30 meV
Adatom modes only, no bulk terms: midpoint shift -0.1003 eV
Pair energy size w (chosen): 10 meV
Attraction: exact 16-cell width 0.1845 eV
Attraction: mean-field width 0.1843 eV
Repulsion: exact 16-cell width 0.2325 eV
Repulsion: mean-field width 0.2323 eV
Bare cell above crossing (chosen): 0.30 eV
Bare-cell fraction at the crossing: 2.07 percent
Three structures: Al-adatom width 0.2136 eV
Supersaturation (chosen): 0.10 eV
Supersaturation: midpoint shift +0.0500 eV
Al heat of vaporization (rough): 3.2 eV
Temperature error (chosen): 10 K
Temperature error: mu_Al shift -0.0309 eV
Its size over the width: 14.8 percent
Lattice constant a (rough): 0.311 nm
Area of a (2 x 2) cell: 0.335 nm^2
Time between Al arrivals per cell: 12.1 s
ALL CHECKS PASSED
```
